Force constants of a harmonic crystal from its classical displacement covariance

**1. What goes wrong without the result**

Suppose the atomic motion in a small periodic crystal has been simulated at a known temperature, and its force constants are wanted. Stiff directions fluctuate little, so one inverts the covariance of the displacements. But the crystal can drift as a whole at no cost in energy, so this covariance has no finite equilibrium value. If the drift is removed by holding the centre of mass fixed, the covariance is finite but singular. A generalized inverse can then be taken, but it gives wrong force constants when the masses differ. In the hafnium–oxygen model of part 7 the restoring constant of a hafnium atom then comes out as 3207 eV/nm² instead of 3867 eV/nm², which is 17 % too low. The cure is to remove the right mean and to invert on the right space.

**2. Setting and statement**

Take N atoms in a periodic cell of fixed shape. The column u holds their 3N displacements from equilibrium, followed continuously across cell boundaries. The energy is

U(u) = ½ uᵀΦu,  Φ = Φᵀ.

Let E be the 3N×3 matrix made of N unit matrices stacked on each other. A rigid translation by the vector c is then Ec. Define

J = EEᵀ/N,  P = I − J.

Since EᵀE = N I, both J and P are projectors. The product Pu subtracts from every atom the unweighted mean displacement. Assume that Φ has no zero modes other than the three translations and is positive on all other directions. Define

C = ⟨(Pu)(Pu)ᵀ⟩,

where the average is over classical thermal equilibrium and kT is the thermal energy. The claim is

Φ = kT C⁺.

Here C⁺ has the same eigenvectors as C. Nonzero eigenvalues are replaced by their reciprocals, and zero eigenvalues stay zero.

Because the cell is periodic, an entry of Φ couples an atom to all periodic images of another. The covariance yields that sum, not its separate terms.

**3. Derivation**

*Translations drop out of Φ.* The energy does not change under u → u + Ec, so for all u and c

0 = U(u + Ec) − U(u) = uᵀΦEc + ½ cᵀEᵀΦEc.

The part linear in u must vanish by itself, hence ΦE = 0. Then ΦJ = 0, and by transposition JΦ = 0, so

Φ = PΦP.

*Separate the free direction.* The kinetic energy depends on momenta alone, so integrating over momenta gives a constant, and the positions have weight exp(−U/kT). Let the 3N − 3 columns of Q be orthonormal and orthogonal to E, so that QᵀQ = I and QQᵀ = P. Write

u = Qy + Ec.

The Jacobian of this linear change is constant. With A = QᵀΦQ the energy becomes

U = ½ yᵀAy.

It does not contain c. The weight is flat along c, which is why the covariance of the raw u has no finite value. The distribution of y is well defined, because A is positive: yᵀAy = (Qy)ᵀΦ(Qy), and Qy has no translational part.

*Integrate by parts.* Let Z = ∫exp(−U/kT) dy. The boundary terms vanish because the weight is Gaussian, so

∫ y_i (∂/∂y_j) exp(−U/kT) dy = −δ_ij Z.

Carrying out the derivative on the left gives −⟨y_i ∂U/∂y_j⟩ Z/kT. Therefore

⟨y_i ∂U/∂y_j⟩ = kT δ_ij.  (1)

For the harmonic energy ∂U/∂y_j = Σ_k A_jk y_k. With A symmetric, (1) reads ⟨yyᵀ⟩A = kT I, or

⟨yyᵀ⟩ = kT A⁻¹.

*Return to the atoms.* Since Pu = Qy,

C = Q⟨yyᵀ⟩Qᵀ = kT QA⁻¹Qᵀ,  Φ = PΦP = Q(QᵀΦQ)Qᵀ = QAQᵀ.

Multiplying and using QᵀQ = I,

CΦ = kT QA⁻¹AQᵀ = kT P,

and ΦC = kT P in the same way. The two symmetric matrices commute, so they share eigenvectors. On translations both give zero. On every other shared eigenvector the product of their eigenvalues is kT. This is the statement Φ = kT C⁺.

*A form with an ordinary inverse.* For any s > 0 the matrix C + sJ acts as C on the complement and as s on translations. Its inverse is C⁺ + J/s, so

Φ = kT [(C + sJ)⁻¹ − J/s].

**4. A case small enough to multiply by hand**

Three atoms on a ring move along one line, joined by springs k₁₂ = 400, k₂₃ = 900 and k₃₁ = 1500 eV/nm². At 300 K, kT = 0.025852 eV. Direct numerical integration over the Boltzmann weight gives the first row of C as

(6.839, −5.471, −1.368) pm².

It sums to zero, as it must after the mean is removed. The first column of Φ is (1900, −400, −1500) eV/nm², where 1900 = 400 + 1500. The first diagonal element of CΦ is

6.839·1900 + 5.471·400 + 1.368·1500 = 17 234 pm² eV/nm² = 0.01723 eV,

because 1 pm² = 10⁻⁶ nm². The formula predicts kT P₁₁ = (2/3)·0.025852 = 0.01723 eV. The generalized inverse of the integrated C returns all three springs to the printed digits.

**5. Why the centre of mass is the wrong reference**

Dynamics with zero total momentum keeps the centre of mass fixed. Let W be the stack of blocks (m_i/M)I, with M the total mass of the cell. Then WᵀE = I, and the displacement relative to the centre of mass is

u_M = Gu,  G = I − EWᵀ.

The constraint Wᵀu = 0 fixes c as a linear function of y. Since U does not contain c, the distribution of y is unchanged. Because PE = 0, we have PG = P, so

P u_M = Pu.

The data are therefore sound. It suffices to subtract the unweighted mean from them before inverting.

To see what direct inversion does, note that GE = E − E = 0, so G = GP and the covariance of u_M is C_M = GCGᵀ. Two products are needed:

GᵀΦ = Φ − WEᵀΦ = Φ,  GᵀW = W − W(EᵀW) = 0.

The first gives C_MΦ = GCΦ = kT GP = kT G. The second gives C_MW = 0. Let P_m project orthogonally to the columns of W. Then C_MP_m = C_M and WᵀP_m = 0, so

C_M (P_mΦP_m) = C_MΦP_m = kT GP_m = kT P_m.

Transposition gives the same product in the other order. The argument that closed part 3 now yields

kT C_M⁺ = P_mΦP_m.

For equal masses W is proportional to E, P_m = P, and the error vanishes. For unequal masses the result has the mass-weighted vectors as zero modes instead of the translations. A rigid shift then appears to produce forces.

**6. How many snapshots are needed**

Let d = 3N − 3, and take n independent snapshots y_a with mean ȳ. The sample covariance is S = V/(n − 1), with V = Σ_a (y_a − ȳ)(y_a − ȳ)ᵀ. An orthogonal mixing of the snapshots, with one combination proportional to ȳ, turns V into a sum over ν = n − 1 independent Gaussian vectors of zero mean.

Rescale the coordinates so that their true covariance is the unit matrix, and call the rescaled sum V₀. Its distribution is unchanged by rotations, so ⟨V₀⁻¹⟩ = gI with some number g. By block inversion, (V₀⁻¹)₁₁ is 1/R², where R² is the squared length of the first coordinate's ν sampled values after their projection on the other d − 1 coordinates is removed. What remains is a Gaussian vector in r = ν − d + 1 dimensions. Integration by parts gives, for r > 2,

∫R^(r−1) e^(−R²/2) dR = (r − 2) ∫R^(r−3) e^(−R²/2) dR,

so g = ⟨1/R²⟩ = 1/(r − 2) = 1/(n − d − 2). Undoing the rescaling,

⟨estimated Φ⟩ = Φ (n − 1)/(n − d − 2).

Few snapshots make the crystal look too stiff on average. With N = 12, d = 33 and n = 100 the factor is 99/65 = 1.523; batches of 100 sampled snapshots gave 1.522. The excess over one is 34/(n − 35), which falls to 1 % at n = 3435. (The numerical output shows 3436, because a rounding error was carried up to the next integer.) This is the bias alone; random scatter comes on top. Successive frames of one trajectory are correlated and usually count for fewer than their number.

**7. A fluorite cell with hafnium and oxygen masses**

The cubic cell has edge 0.51 nm and holds 4 Hf and 8 O. Central springs join neighbours: 1000 eV/nm² for Hf–O, 150 for O–O and 300 for Hf–Hf. These are rough values chosen to put the vibrations in the range of hafnia, not a fit.

A spring k along the unit vector n contributes k nnᵀ to the on-site block of each of its atoms. In this cubic arrangement the sum of nnᵀ over z equivalent neighbours is (z/3)I. Hafnium has 8 O and 12 Hf neighbours; oxygen has 4 Hf and 6 O neighbours:

Φ_Hf = (8/3)·1000 + (12/3)·300 = 3867 eV/nm² = 38.67 eV/Å²,

Φ_O = (4/3)·1000 + (6/3)·150 = 1633 eV/nm² = 16.33 eV/Å².

The motion at 300 K was sampled by short trajectories with zero total momentum. Each started from fresh thermal velocities and was accepted or rejected so as to keep the Boltzmann weight. The sampling used energies and forces, not the inverse of Φ. From 80 000 partly correlated snapshots, after subtraction of the unweighted mean, kT C⁺ gave 3869 ± 10 eV/nm² for Hf and 1633 ± 3 eV/nm² for O (one standard error). The Hf–O spring came back as 1001 eV/nm². An O–O pair gave 296 eV/nm²; the model value is 2·150 = 300, since each oxygen meets the same neighbour on both sides through the periodic boundary. Over the whole matrix, the root-sum-square error was 2.2 % of the root-sum-square of Φ.

*The matrix must be inverted whole.* The root-mean-square displacement of oxygen along one axis, relative to the unweighted mean, is 4.154 pm. Treating it as an isolated oscillator gives

kT/⟨u²⟩ = 0.025852/(17.26·10⁻⁶) = 1498 eV/nm²,

which is 8 % below Φ_O. For hafnium, with 2.954 pm, the same shortcut gives 2963 eV/nm², 23 % below Φ_Hf. The neighbours also move, so in this cell an atom wanders further than its on-site constant alone would allow. In a very small cell the removal of the mean can outweigh this: for atom 1 of the ring in part 4 the shortcut gives 3780 eV/nm² instead of 1900 eV/nm².

*The frame error in numbers.* Normalize one column of W. With masses 178.49 u and 15.999 u its entries are h = 0.4960 on each Hf and o = 0.0445 on each O. Applying Φ to this vector gives

on Hf: v = (8/3)·1000·(h − o) = 1204,  on O: v′ = −(4/3)·1000·(h − o) = −602 eV/nm².

The Hf–Hf and O–O springs do not contribute, because each sublattice moves rigidly. The vector's own stiffness is σ = 4hv + 8ov′ = 2175 eV/nm². Expanding P_mΦP_m, the on-site value for Hf is

3867 − 2hv + h²σ = 3867 − 1195 + 535 = 3207 eV/nm².

Direct inversion of the sampled C_M gave 3203 eV/nm². Oxygen rises to 1691 eV/nm², 3.5 % too high. The error of the whole matrix is 35 %, on the same measure that gave 2.2 % above.

**8. Where the result stops holding**

*Quantum motion.* A mode of frequency ω has mean energy (ħω/2)coth(ħω/2kT), from summing over the levels (n + ½)ħω. Half of it is potential energy, ½ω²⟨q²⟩, where q is the mass-weighted mode coordinate. Hence

⟨q²⟩ = (ħ/2ω) coth(ħω/2kT) = (kT/ω²) x coth x,  x = ħω/2kT.

For small x the factor x coth x is 1 + x²/3, and the classical result returns. As T → 0 the variance tends to ħ/2ω, so kT divided by it tends to zero: the formula would report a crystal without stiffness. The stiffest mode of the model, at 18.0 THz, has ħω = 74.3 meV. At 300 K this gives x = 1.44 and a factor of 1.61. Putting the quantum covariance into the classical formula lowers the apparent on-site constants by 21 % for Hf and 34 % for O. At 1000 K the shifts are 3 % and 5 %. These errors arise for quantum data, such as the bead positions of path-integral sampling or measured displacements (the centroids of the paths in a harmonic crystal obey the classical formula). Classical molecular dynamics obeys the classical formula at any temperature if its forces are harmonic and the run samples thermal equilibrium.

*Anharmonic forces.* Equation (1) holds for any confining U, but the force F = −∂U/∂y is no longer linear. Fit it by F ≈ −B(y − ȳ), with ȳ now the thermal mean, minimizing the mean squared error. Setting the derivative with respect to B to zero gives

B⟨(y − ȳ)(y − ȳ)ᵀ⟩ = −⟨F(y − ȳ)ᵀ⟩ = kT I.

The last step uses (1) and ⟨F⟩ = 0. So kT times the inverse covariance is the best linear force law over the region visited. It depends on temperature, and it is positive even where the curvature at the reference point is negative. Its sign therefore cannot reveal an unstable reference structure. With the springs replaced by Morse bonds of equal curvature (range parameter 16 nm⁻¹), the on-site constants at 300 K shifted by 0.4 ± 0.4 % for Hf and −0.5 ± 0.3 % for O. This sampling does not resolve the shifts, not even the sign for Hf. To first order in kT the matrix B at these symmetry-fixed sites is the second derivative of U + (kT/2) ln det U″, with the determinant taken on the space of y. This gives −0.4 % for Hf and −0.8 % for O, so both soften slightly.

*No exchange between modes.* In a strictly harmonic crystal at constant energy each normal mode keeps the energy it started with. Such a run does not reach thermal equilibrium. Friction with random forces on every atom (a Langevin thermostat), or redrawing the velocities repeatedly at random times, brings it there. Redrawing at fixed intervals can fail: a mode whose half period fits a whole number of times into the interval returns to the same displacement, up to sign, at every redraw, so that displacement never equilibrates. Scaling all velocities by a common factor is not a reliable substitute, because it multiplies every mode velocity by the same number, so a mode at rest stays at rest.

**9. The model beside real hafnia**

The cell edge and the top frequency are of the right rough size for hafnia. The structure is a simplification: ferroelectric capacitors use a polar orthorhombic phase of lower symmetry, in polycrystalline films, and cubic hafnia is a high-temperature phase. At low temperature it is unstable against a zone-boundary mode in which neighbouring chains of oxygen slide in opposite directions. That pattern fits this 12-atom cell, where the springs make it a stable vibration at 14.3 THz. For the real cubic structure Φ is not positive in this direction, and the assumption of part 2 fails. The small Morse shifts thus say nothing about switching, where atoms cross between energy minima and no single Φ applies. The springs also omit the electric field of polar longitudinal waves. If one oxygen sublattice with effective charge Ze moves by u, the polarization is Zeu/v_f, with v_f = a³/4 the volume per formula unit. The resulting field adds the restoring constant

Z²e²/(ε₀ε∞v_f) ≈ 860 eV/nm²

for the rough values |Z| = 2.8 and ε∞ = 5. That is about half of the springs' restoring constant for the same sublattice motion, which equals Φ_O. When both oxygen sublattices move together, as in the polar mode, the field term doubles to about 1710 eV/nm² and exceeds the 1333 eV/nm² of the springs. So the model's force constants are not predictions for hafnia. The identity itself is unaffected: it returns the force constants of whatever harmonic forces were sampled, with this field or without it. Near room temperature, where memory capacitors work, the classical assumption is the other large one: for this model it moves the oxygen constant by about a third when the displacements come from quantum motion.

Values computed for the example and the checks

```
temperature 300 K, kT = 0.025852 eV
ring springs 12, 23, 31 (eV/nm^2): 400.0 900.0 1500.0
ring covariance row 1 (pm^2): [ 6.839 -5.471 -1.368]
ring covariance row 2 (pm^2): [-5.471  9.077 -3.606]
ring covariance row 3 (pm^2): [-1.368 -3.606  4.974]
ring kT*pinv(C) row 1 (eV/nm^2): [ 1900.  -400. -1500.]
ring kT*pinv(C) row 2 (eV/nm^2): [-400. 1300. -900.]
ring kT*pinv(C) row 3 (eV/nm^2): [-1500.  -900.  2400.]
lattice parameter 0.51 nm; atoms 12; bonds 80; free modes 33
springs HfO, OO, HfHf (eV/nm^2): 1000.0 150.0 300.0
masses Hf, O (u): 178.49, 15.999
smallest nonzero eigenvalue of Phi: 781.0 eV/nm^2
lowest, highest frequency: 5.04, 17.97 THz
snapshots 80000, acceptance 0.931
Hf rms displacement per axis, formula / sampled: 2.954 / 2.952 pm
Hf on-site constant, exact: 3866.7 eV/nm^2 = 38.667 eV/A^2
Hf on-site constant, recovered: 3869.0 +- 10.0 eV/nm^2 = 38.690 eV/A^2
Hf on-site, centre-of-mass frame inverted directly: 3203.1 sampled, 3207.2 formula eV/nm^2
O rms displacement per axis, formula / sampled: 4.154 / 4.158 pm
O on-site constant, exact: 1633.3 eV/nm^2 = 16.333 eV/A^2
O on-site constant, recovered: 1632.8 +- 3.2 eV/nm^2 = 16.328 eV/A^2
O on-site, centre-of-mass frame inverted directly: 1691.2 sampled, 1691.2 formula eV/nm^2
Hf-O spring recovered: 1000.6 eV/nm^2
O-O pair constant recovered (two images): 296.3 eV/nm^2
relative matrix error, unweighted mean removed: 2.19 %
relative matrix error, centre of mass only: 34.61 %
sum-rule violation of the latter, |X T|/|Phi|: 13.07 %
overestimate factor with 100 snapshots, seen / formula: 1.5219 / 1.5231
independent snapshots for 1 % bias: 3436
top mode: hbar*omega = 74.3 meV, quantum/classical variance at 300 K = 1.609
quantum shift of apparent on-site Hf, O at 300 K: -21.40, -33.78 %
quantum shift of apparent on-site Hf, O at 1000 K: -2.92, -4.85 %
Morse parameter 16.0 1/nm, acceptance 0.928, snapshots 32000
Hf anharmonic shift of on-site constant at 300 K: 0.43 +- 0.39 %
O anharmonic shift of on-site constant at 300 K: -0.50 +- 0.26 %
rough O effective charge 2.8 e, rough electronic permittivity 5.0
neglected polar field term for O, longitudinal wave: 856 eV/nm^2
```
